Why substitutional carbon does not dope silicon

**Q:** My silicon wafer holds about 10¹⁵ phosphorus atoms per cm³ and ten times as many carbon atoms. Phosphorus is a foreign atom and gives electrons. Carbon is a foreign atom too, so I count it as a dopant and expect about 1.1 × 10¹⁶ electrons per cm³.

**A:** Being foreign is not what makes phosphorus a donor. Count electrons first. Take a crystal of N atoms, one of them replaced, the whole neutral. Silicon has four valence electrons and four bonds. Each bond is shared by two atoms, so there are 2N bonds and 2N bonding states, which form the valence band. With two spins per state they hold 4N electrons. If the foreign atom brings Z_v valence electrons, the number left over is

4(N − 1) + Z_v − 4N = Z_v − 4.

For phosphorus this is +1, for boron −1, and for carbon 0.

**Q:** You assumed that the foreign atom leaves the number of valence states at 2N. It might push one out.

**A:** It might, so the states have to be counted. In a tight-binding model of 64 atoms (sp³d⁵s*, nearest neighbours, no spin-orbit coupling), diagonalization gives 128 states below mid-gap with C, P or B on one site. They hold 256 electrons. The crystal has 63 × 4 = 252 from silicon, plus 4, 5 or 3. The excess is 0, +1 or −1.

**Q:** Carbon is more electronegative than silicon. It should pull electrons towards itself, and that sounds like an acceptor.

**A:** It does attract them, but moving charge within the bonds leaves no hole in the valence band. An acceptor is short of an electron for its bonds; carbon is not. The shifted charge also sums to zero over the region around the atom. With four equivalent neighbours, tetrahedral symmetry forbids a dipole and a quadrupole as well, so the electrostatic field that remains is short-ranged.

**Q:** Why does the range of the field matter?

**A:** Because a shallow level is a large orbit held by a long-range field. Outside its core, an ion of charge Z_v gives an electron the potential energy −Z_v/r in atomic units. Replacing silicon therefore changes it by

ΔV = −Z_v/r + 4/r = −q/r, with q = Z_v − 4.

Hartree-Fock ion cores, evaluated 1.684 Å from the nucleus, give q = 0.0000 for C, 1.0000 for P and −1.0000 for B. The host screens this field, and at large distance it becomes −q/(εr), with ε the relative permittivity.

For phosphorus, q = 1. An electron near the conduction edge, with one average effective mass m, obeys

−(1/2m)∇²ψ − ψ/(εr) = Eψ.

Set r = (ε/m)ρ. Then ∇² becomes (m/ε)² times the Laplacian in ρ, and 1/(εr) becomes m/(ε²ρ). Both terms carry the factor m/ε²:

(m/ε²)[−½∇_ρ² − 1/ρ]ψ = Eψ.

The bracket is the hydrogen atom, with levels −1/(2n²). Hence

E_n = −m/(2ε²n²), with radius ε/m for n = 1.

The mean mass follows from the silicon valley masses, 0.92 along the valley axis and 0.19 for the two directions across it:

m = 3/(1/0.92 + 2/0.19) = 0.258.

With ε = 11.7 and a hydrogen binding energy of 13.61 eV,

13.61 eV × 0.258/11.7² = 0.0257 eV.

The radius is 24.0 Å, about ten bond lengths. A direct radial solution gives −25.68 meV and −6.42 meV for the first two s levels, in the ratio 4 to 1 that the formula requires. The averaged mass is itself an approximation: one valley with its two separate masses binds by about 29.7 meV.

For boron the signs reverse: the core repels electrons and attracts holes, so a hole is bound above the valence edge. For carbon q = 0, and the whole series is absent.

**Q:** No Coulomb tail, then. But carbon still differs from silicon on its own site. Any attraction binds an electron, however weak.

**A:** That is true for an attractive well in one dimension, but not in three. Take a spherical well of depth V₀ and radius R, and write ψ = u(r)/r. At zero energy, inside the well,

u″ = −2mV₀u, so u = sin(kr) with k² = 2mV₀.

Outside, u″ = 0 and u is a straight line. A bound state first appears when that line is horizontal, so that u′(R) = 0. This means kR = π/2, and

V₀ = π²/(8mR²).

For a well with the volume of one silicon atom, R = 1.684 Å and the required depth is 12.83 eV. The free-atom s level lies at −19.21 eV in carbon and −14.72 eV in silicon, a difference of −4.49 eV. A well of that depth is about a third of what is needed. With the two separate valley masses the required depth falls to about 10.9 eV, still more than twice the carbon well. The lowest level found in a box of radius 600 Å is at +0.403 meV, which is a free electron confined by the box.

**Q:** An effective mass inside a single atom? You would not accept that from me.

**A:** Nor should you rely on it here. The estimate also uses only one of silicon's six conduction valleys, and a well this small mixes them. The band model includes all six and describes the site by its orbitals. Shift one orbital by an energy U, so that

(E − H₀)ψ = U c φ,

where φ is the orbital and c its amplitude in ψ. Divide by (E − H₀) and take the component along φ:

c = G(E) U c, with G(E) = Σ_k |⟨φ|k⟩|²/(E − E_k).

A level with c ≠ 0 therefore needs U G(E) = 1. Each term of G falls as E rises through the gap, so for an attractive shift, U < 0, the product U G rises and is largest at the conduction edge. If it is below 1 there, no level lies in the gap. Tetrahedral symmetry keeps the s and p orbitals of the site apart, so each has its own condition. Evaluated 0.01 eV below the edge, carbon gives

s: (−4.49 eV)(−0.0799 eV⁻¹) = 0.36,
p: (−3.75 eV)(−0.0284 eV⁻¹) = 0.11.

Neither binds. These sums use a mesh of 20³ wave vectors; a denser mesh gives 0.37 for s (about 0.39 at the edge itself) and leaves p at 0.11. Only the s and p orbitals were shifted. If the s* and d orbitals of the site are lowered by the same amounts, the largest strength rises to about 0.77, still below 1. Putting an s level at mid-gap in the 64-atom cell would take a shift of −17.95 eV, and diagonalization with that shift does find the level there. That value belongs to the small cell; in the infinite crystal it is about −29 eV.

Compare phosphorus. Its s shift is −4.21 eV and its s strength 0.34, almost the same as carbon's. What separates the two atoms is the extra electron and the extra core charge. In the one-valley equation, adding the phosphorus well to the Coulomb field deepens the donor level from 25.7 to 28.7 meV. With the two separate masses the change is from 29.7 to 35.4 meV. Valley mixing, left out there, deepens it further.

**Q:** Does every band model agree?

**A:** No. A simpler one, sp³s*, with reduced shifts (0.8 of the atomic difference for s, 0.6 for p), does not satisfy the no-level condition. Its p strength for carbon is 0.43, but its s strength is 1.27, which puts an s level about 0.09 eV below the conduction edge. That model makes the conduction valleys much too heavy across their axis: 1.6 electron masses, against 0.20 in the model used above. Heavy valleys favour binding, but I have not shown that they are the whole cause.

So the absence of a short-range level is a result of the better band model with estimated atomic shifts. It is less secure than the electron count. Even if such a level existed below the conduction edge, it would be empty in the neutral crystal. It could trap an electron supplied by phosphorus, but it would have no electron of its own to give, and it would not be a shallow acceptor level near the valence edge.

**Q:** Carbon is also small. The neighbours must move inwards, and strain reaches far.

**A:** Take the C–Si bond as 2.05 Å, a rough value, against 2.351 Å for Si–Si. Strengthening the s and p bonds by (2.351/2.05)² = 1.32 in the band model gives these shifts of the conduction edge:

unrelaxed: −0.129 eV in 64 atoms, −0.037 eV in 216 atoms;
relaxed: 0.000 eV in 64 atoms, −0.0004 eV in 216 atoms.

These cells do not contain the valley minimum: their lowest conduction levels lie 0.21 and 0.12 eV above the true edge, and the shifts are measured from them. The unrelaxed shift falls by a factor 0.29, close to 64/216 = 0.30, as expected for a state spread over the whole cell. An s shift strong enough to bind by 10 meV gives 0.47 instead, and its level is still moving at 1000 atoms, so small cells are a coarse test. With the stronger s and p bonds the lowest six conduction levels of the 64-atom cell lie within 0.03 eV of their host value. This depends on which bonds are scaled: strengthening the s* and d couplings as well lowers the lowest level by 0.19 eV. In the infinite crystal neither choice puts a level more than 0.01 eV below the conduction edge.

The strain further out needs its own estimate. In an isotropic elastic medium the inward displacement is a/r², with a = (2.351 Å)² × 0.301 Å = 1.664 Å³. For a valley along z, at angle θ from that axis, the strain is

ε_zz = −a ∂(z/r³)/∂z = a(3cos²θ − 1)/r³.

A shear deformation potential Ξ of about 9 eV turns this into an energy Ξε_zz, whose most attractive value is −Ξa/r³. Use that value in every direction, which overstates the attraction, and add the carbon well.

Now start a zero-energy solution with u(0) = 0 and u′(0) = 1. Since u″ = −2m|V|u, the slope can only fall while u is positive, so u ≤ r and

u′(r) ≥ 1 − 2m∫|V|r dr.

If the last term is below 1, u never turns over and nothing is bound. Here the integral is UR²/2 in magnitude for the well plus Ξa/d for the tail beyond the bond length d:

4.49 × 1.684²/2 + 9 × 1.664/2.351 = 6.37 + 6.37 = 12.7 eV Å².

Multiplying by 2m/ħ² = 0.0678 eV⁻¹ Å⁻² gives 0.86. This is below 1, but by less than the inputs are uncertain: a bond of 1.95 Å gives 1.01, and continuing the tail inwards from d to R gives 1.03. A value above 1 does not imply a level; it only removes the guarantee. It holds for electrons in one valley with the averaged mass. Silicon has six valleys, and a well as small as an atom mixes them, which strengthens the attraction in their symmetric combination. So the estimate gives the scale of the strain effect; it does not prove that nothing is bound.

**Q:** Then what should I expect from my wafer?

**A:** At 300 K let n be the electron density, N_c = 2.74 × 10¹⁹ cm⁻³ the effective density of conduction states, and E_b the donor binding energy. The ionized fraction of the phosphorus is

1/[1 + 2(n/N_c) exp(E_b/k_BT)],

where the 2 counts the two spins of an electron bound in a single orbital state. With n ≈ 10¹⁵ cm⁻³ and E_b = 25.7 meV, the second term is 2 × 3.6 × 10⁻⁵ × 2.7 = 2 × 10⁻⁴. Practically all the phosphorus is ionized, and n = 1.00 × 10¹⁵ cm⁻³. At a mobility μ of 1300 cm²/Vs the resistivity is

1/(enμ) = 1/(1.602 × 10⁻¹⁹ × 1.00 × 10¹⁵ × 1300) = 4.80 Ω cm.

Your count gives 1.10 × 10¹⁶ cm⁻³ and 0.44 Ω cm, eleven times less. I held the mobility fixed in this comparison; in reality more ionized donors would lower it somewhat.

**Q:** How close is that to a real wafer?

**A:** The concentrations and the mobility are rough but realistic. The real phosphorus level is deeper, roughly 45 meV, which changes the ionized fraction in the formula from 0.9998 to 0.9996. Because silicon has six valleys, the real donor also has five more orbital states near 33 meV. Counting them gives about 0.998, so ionization is still nearly complete. The intrinsic density n_i is about 10⁻⁵ of n, so the thermally generated holes, n_i²/n, are about 10⁻¹⁰ of n. The average lattice contraction due to carbon moves the band edges by about 0.7 μeV, for an assumed 10 eV per unit strain.

The assumption most easily broken is that every carbon atom sits alone on a lattice site. Irradiation can displace carbon, and interstitial carbon, carbon pairs and carbon–oxygen complexes can have deep levels. Suppose 1% of your carbon formed centres with one carbon atom each, and each centre trapped one electron. That would remove 10¹⁴ electrons per cm³, a tenth of the total. Those centres would be traps with a different structure, and the count Z_v − 4 for a single substituted atom does not describe them.

Numbers as computed

```
Lattice constant 5.43 A, Si-Si bond 2.351 A
Radius of one-atom sphere: 1.684 A
Free Si atom, s and p level: -14.72, -8.19 eV
C: valence electrons 4, free-atom s and p level -19.21, -11.94 eV
C: extra core charge from potential -0.0000 e
C: on-site shifts s -4.49, p -3.75 eV
C: largest U*G, s 0.359, p 0.107 (1 binds)
C: states below mid-gap 128 in 64 atoms, excess electrons 0
P: valence electrons 5, free-atom s and p level -18.93, -10.65 eV
P: extra core charge from potential 1.0000 e
P: on-site shifts s -4.21, p -2.46 eV
P: largest U*G, s 0.337, p 0.070 (1 binds)
P: states below mid-gap 128 in 64 atoms, excess electrons 1
B: valence electrons 3, free-atom s and p level -13.48, -8.67 eV
B: extra core charge from potential -1.0000 e
B: on-site shifts s 1.24, p -0.48 eV
B: largest U*G, s -0.011, p 0.014 (1 binds)
B: states below mid-gap 128 in 64 atoms, excess electrons -1
Model band gap: 1.147 eV; valley masses along, across: 0.892, 0.201 m0
G_s at lower, upper gap edge: -0.0086, -0.0799 1/eV
G_p at lower, upper gap edge: 0.0965, -0.0284 1/eV
sp3s* comparison: inverse mass across valley 0.619 1/m0, sp3d5s* 4.967 1/m0
sp3s* comparison: C p-channel U*G at 0.01, 0.1 eV below edge: 0.433, 0.289
s-shift that puts a level at mid-gap, 64 atoms: -17.95 eV
Distance of diagonalized level from mid-gap: 4.5e-14 eV
C-Si bond taken 2.05 A, bond strength factor 1.316
C fixed, 64 atoms: valence edge -0.0376, conduction edge -0.1287 eV
C relaxed, 64 atoms: valence edge -0.0265, conduction edge +0.0000 eV
C fixed, 216 atoms: valence edge -0.0106, conduction edge -0.0374 eV
C relaxed, 216 atoms: valence edge -0.0076, conduction edge -0.0004 eV
Masses 0.92, 0.19, mean 0.2583 m0; permittivity 11.7
Donor binding, formula: 25.68 meV; radius 24.0 A
Donor 1s, 2s numerical: -25.68, -6.42 meV
Donor 1s with P well added: -28.73 meV
Well depth needed to bind without tail: 12.83 eV
Lowest level, C well only, 600 A box: +0.403 meV
Shear deformation potential 9.0 eV, Bargmann sum 0.864
Lowest level, C well and strain tail: +0.394 meV
Binding if mass were all light, all heavy: 18.9, 91.4 meV
Wafer: 300 K, P 1.0e+15, C 1.0e+16 cm^-3
Mobility 1300 cm2/Vs, gap 1.12 eV, hole DOS mass 1.1 m0
Conduction-band density 2.74e+19, intrinsic 1.1e+10 cm^-3
Electrons, C inactive: 9.9980e+14 cm^-3
Electrons, C wrongly a donor: 1.0976e+16 cm^-3
Resistivity, C inactive: 4.80 ohm cm
Resistivity, C wrongly a donor: 0.437 ohm cm
Ionized P fraction: 0.99980; with 45 meV binding 0.99958
Degeneracy n/Nc: 3.6e-05; intrinsic/n: 1.1e-05
C site fraction 2.0e-07, mean contraction 6.9e-08
Edge shift at 10 eV per unit strain: 0.69 microeV
```
